# Isolating one quantum-well subband by Sturm counts and bisection: test program

```python
"""
Result under test: for a tridiagonal effective-mass Hamiltonian T, the number of
negative pivots of T - lam equals the number of eigenvalues below lam, so that
bisection on this count finds one chosen subband without the others.

  T        diag[i] = t_left + t_right + V[i],  off[i] = -t between neighbours
  t        hbar^2 / (2 m h^2) in the cell between two nodes, h = grid step
  KIN      hbar^2 / (2 m_e) in eV nm^2; masses are in units of m_e
  V        band edge plus field energy (eV), zero at the well centre
  level    subband number, counted from 1
Lengths are in nm and energies in eV. Material values are rough typical ones for
an In0.53Ga0.47As channel between In0.52Al0.48As barriers.
"""
import math
import numpy as np
from mpmath import mp, mpf
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
COULOMB = sc.e / (4 * math.pi * sc.epsilon_0) * 1e9   # Gaussian e^2 in eV nm
WELL, BARRIER, STEP = 10.0, 12.0, 0.1
M_WELL, M_BARRIER = 0.041, 0.075
OFFSET, GAP_WELL, GAP_BARRIER = 0.50, 0.74, 1.5
FIELD_MV_CM = 0.05
FIELD = FIELD_MV_CM * 0.1                             # eV per nm
KAPPA, SHEET = 13.9, 0.01                             # permittivity, nm^-2
KT = sc.k * 300 / sc.e
LEVEL, TOL, TINY = 2, 1e-12, 1e-290


def build(step=STEP, well=WELL, barrier=BARRIER, energy=None):
    """Diagonal, off-diagonal, barrier share of each node, node positions.
    If energy is given, the two-band energy-dependent mass is used."""
    n_bar, n_well = round(barrier / step), round(well / step)
    in_barrier = np.array([1.0] * n_bar + [0.0] * n_well + [1.0] * n_bar)
    cells = len(in_barrier)
    half = cells * step / 2
    z_cell = (np.arange(cells) + 0.5) * step - half
    z_node = np.arange(1, cells) * step - half
    mass = np.where(in_barrier > 0, M_BARRIER, M_WELL)
    if energy is not None:
        gap = np.where(in_barrier > 0, GAP_BARRIER, GAP_WELL)
        mass = mass * (1 + (energy - OFFSET * in_barrier - FIELD * z_cell) / gap)
    t = KIN / (mass * step**2)
    share = (in_barrier[:-1] + in_barrier[1:]) / 2
    diag = t[:-1] + t[1:] + OFFSET * share + FIELD * z_node
    return diag, -t[1:-1], share, z_node


def dense(diag, off):
    return np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)


def negative_pivots(diag, off, lam):
    """Count negative pivots of T - lam (plain lists of floats or mpf)."""
    count, pivot = 0, None
    for i, a in enumerate(diag):
        if i == 0:
            pivot = a - lam
        else:
            pivot = (a - lam) - off[i - 1] * off[i - 1] / pivot
        if pivot == 0:
            pivot = -TINY
        if pivot < 0:
            count += 1
    return count


def bisect_level(count_below, level, low, high, tol):
    history = []
    while high - low > tol:
        mid = 0.5 * (low + high)
        if mid <= low or mid >= high:
            break
        n = count_below(mid)
        history.append((mid, n))
        if n >= level:
            high = mid
        else:
            low = mid
    return low, high, history


def gershgorin(diag, off):
    radius = np.zeros(len(diag))
    radius[:-1] += np.abs(off)
    radius[1:] += np.abs(off)
    return float(np.min(diag - radius)), float(np.max(diag + radius))


def subband(diag, off, level, tol=TOL):
    d, o = diag.tolist(), off.tolist()
    low, high = gershgorin(diag, off)
    return bisect_level(lambda e: negative_pivots(d, o, e), level, low, high, tol)


def energy_of(diag, off, level):
    low, high, _ = subband(diag, off, level)
    return 0.5 * (low + high)


def state_of(diag, off, energy):
    """Normalised eigenvector by inverse iteration close to a known level."""
    band = np.zeros((3, len(diag)))
    band[0, 1:], band[1], band[2, :-1] = off, diag - energy - 1e-9, off
    v = np.linspace(1.0, 2.0, len(diag))
    for _ in range(4):
        v = solve_banded((1, 1), band, v)
        v /= np.linalg.norm(v)
    return v


def sign_changes(v):
    return int(np.sum(v[1:] * v[:-1] < 0))


def shoot(energy):
    """Integrate the continuum equation from the left wall; end value, nodes."""
    outer, inner = WELL / 2 + BARRIER, WELL / 2
    y, parts = [0.0, 1.0], []
    for left, right, mass, edge in ((-outer, -inner, M_BARRIER, OFFSET),
                                    (-inner, inner, M_WELL, 0.0),
                                    (inner, outer, M_BARRIER, OFFSET)):
        def slope(z, s, mass=mass, edge=edge):
            return [mass * s[1], (edge + FIELD * z - energy) * s[0] / KIN]
        sol = solve_ivp(slope, (left, right), y, method="DOP853", rtol=1e-11,
                        atol=1e-13, t_eval=np.linspace(left, right, 200))
        y = sol.y[:, -1]
        parts.append(sol.y[0])
    psi = np.concatenate(parts)
    return psi[-1], sign_changes(psi[1:])


# Counting theorem on random matrices, zero pivots and nearly equal eigenvalues
rng = np.random.default_rng(7)
for _ in range(30):
    d, o = rng.normal(size=12), rng.normal(size=11)
    exact = np.linalg.eigvalsh(dense(d, o))
    for lam in rng.uniform(-4, 4, 20):
        assert negative_pivots(d.tolist(), o.tolist(), lam) == np.sum(exact < lam)
assert negative_pivots([0.0] * 4, [1.0] * 3, 0.0) == 2
assert negative_pivots([0.0] * 5, [1.0] * 4, 0.0) == 3   # zero is an eigenvalue
wilk_d, wilk_o = np.abs(np.arange(-10.0, 11.0)), np.ones(20)
wilk = np.linalg.eigvalsh(dense(wilk_d, wilk_o))
for k in range(1, 22):
    assert abs(energy_of(wilk_d, wilk_o, k) - wilk[k - 1]) < 1e-11

# The chosen subband against full diagonalisation
diag, off, share, z = build()
size = len(diag)
start_low, start_high = gershgorin(diag, off)
low, high, history = subband(diag, off, LEVEL)
e2 = 0.5 * (low + high)
full, vectors = np.linalg.eigh(dense(diag, off))
assert abs(e2 - full[LEVEL - 1]) < 1e-11
for k in range(1, 7):
    assert abs(energy_of(diag, off, k) - full[k - 1]) < 1e-11
assert len(history) == math.ceil(math.log2((start_high - start_low) / TOL))
e1 = energy_of(diag, off, 1)
psi1, psi2 = state_of(diag, off, e1), state_of(diag, off, e2)
assert abs(psi2 @ vectors[:, LEVEL - 1]) > 1 - 1e-10
assert sign_changes(psi1) == 0 and sign_changes(psi2) == 1

# Rounding bound, checked with 50-digit counts at the end of float bisection
mp.dps = 50
bound = 5 * 2.0**-53 * float(np.max(np.abs(off)))
f_low, f_high, _ = subband(diag, off, LEVEL, tol=0.0)
big_d, big_o = [mpf(x) for x in diag.tolist()], [mpf(x) for x in off.tolist()]
assert negative_pivots(big_d, big_o, mpf(f_low) - bound) < LEVEL
assert negative_pivots(big_d, big_o, mpf(f_high) + bound) >= LEVEL

# Plain leading minors overflow before the last row
minor_old, minor, overflow_row = 1.0, float(diag[0] - e2), None
for i in range(1, size):
    minor_old, minor = minor, (float(diag[i]) - e2) * minor \
        - float(off[i - 1])**2 * minor_old
    if not math.isfinite(minor):
        overflow_row = i + 1
        break
assert overflow_row is not None

# Continuum limit and node count from the differential equation
continuum = brentq(lambda e: shoot(e)[0], e2 - 1e-3, e2 + 1e-3, xtol=1e-12)
grid_e = {s: energy_of(*build(step=s)[:2], LEVEL) for s in (0.2, 0.1, 0.05)}
grid_err = {s: grid_e[s] - continuum for s in grid_e}
order_ratio = grid_err[0.1] / grid_err[0.05]
assert 3.8 < order_ratio < 4.2
richardson = (4 * grid_e[0.05] - grid_e[0.1]) / 3
assert abs(richardson - continuum) < 1e-6
for k in (1, 2):
    between = 0.5 * (full[k - 1] + full[k])
    assert shoot(between)[1] == k
    assert negative_pivots(diag.tolist(), off.tolist(), between) == k

# Nonparabolic mass: two-band bulk check, then bisection with T(lam)
pk = math.sqrt(KIN * GAP_WELL / M_WELL) * 0.5
bulk = np.linalg.eigvalsh([[0.0, pk], [pk, -GAP_WELL]])[1]
assert abs(bulk - KIN * 0.25 / (M_WELL * (1 + bulk / GAP_WELL))) < 1e-12


def count_nonparabolic(lam):
    d, o = build(energy=lam)[:2]
    return negative_pivots(d.tolist(), o.tolist(), lam)


sweep = [count_nonparabolic(x) for x in np.linspace(-0.02, OFFSET, 60)]
assert all(b >= a for a, b in zip(sweep, sweep[1:]))
nonpar = []
for k in (1, 2):
    a, b, _ = bisect_level(count_nonparabolic, k, -FIELD * WELL / 2, OFFSET, TOL)
    nonpar.append(0.5 * (a + b))
    check = np.linalg.eigvalsh(dense(*build(energy=nonpar[-1])[:2]))[k - 1]
    assert abs(check - nonpar[-1]) < 1e-10

# Field of the channel electrons, one pass with the density of subband 1
hartree = -2 * math.pi * COULOMB * SHEET / KAPPA * (
    np.abs(z[:, None] - z[None, :]) @ psi1**2)
curvature = (hartree[2:] - 2 * hartree[1:-1] + hartree[:-2]) / STEP**2
density_si = SHEET * psi1[1:-1]**2 / STEP * 1e27
poisson_si = -sc.e * density_si / (sc.epsilon_0 * KAPPA) * 1e-18
assert np.allclose(curvature, poisson_si, rtol=1e-6, atol=1e-10)
spacing = e2 - e1
spacing_h = energy_of(diag + hartree, off, 2) - energy_of(diag + hartree, off, 1)

# Well width, in-plane thermal motion, filling at 300 K (parabolic in-plane mass)
wide_shift = energy_of(*build(well=WELL + 0.3)[:2], LEVEL) - e2
plane = -KT * (1 - M_WELL / M_BARRIER) * share
plane_shift = energy_of(diag + plane, off, LEVEL) - e2
dos = M_WELL / (2 * math.pi * KIN)
fermi = KT * math.log(math.expm1(SHEET / (dos * KT)))
filled = quad(lambda e: dos / (1 + math.exp((e - fermi) / KT)), 0, 1.5)[0]
assert abs(filled / SHEET - 1) < 1e-6


def second_share(gap12):
    return dos * KT * math.log1p(math.exp((fermi - gap12) / KT)) / SHEET


# Hard walls, and leakage into a lead behind the lower barrier
wall_shift = e2 - energy_of(*build(barrier=18.0)[:2], LEVEL)
t_lead = KIN / (M_BARRIER * STEP**2)
phase = math.acos(1 - e2 / (2 * t_lead))
open_h = dense(diag, off).astype(complex)
open_h[0, 0] -= t_lead * np.exp(1j * phase)
poles = np.linalg.eigvals(open_h)
width = -2 * poles[np.argmin(np.abs(poles - e2))].imag
assert wall_shift > 0 and 1.0 < width / wall_shift < 2.5
drop = FIELD * (WELL + 2 * BARRIER)
assert drop < GAP_WELL

print(f"well, barrier, grid step: {WELL}, {BARRIER}, {STEP} nm")
print(f"masses well, barrier: {M_WELL}, {M_BARRIER} m_e")
print(f"band offset: {OFFSET} eV; gaps: {GAP_WELL}, {GAP_BARRIER} eV")
print(f"field: {FIELD_MV_CM} MV/cm = {FIELD * 1e3:.1f} meV/nm")
print(f"hbar^2/(2 m_e): {KIN:.6f} eV nm^2; matrix size: {size}")
print(f"t in well, barrier: {KIN/M_WELL/STEP**2:.3f}, {t_lead:.3f} eV")
print(f"first bracket: {start_low:.4f} to {start_high:.4f} eV")
n_low, n_high, b_low, b_high = 0, size, start_low, start_high
for number, (mid, n) in enumerate(history, 1):
    print(f"  step {number}: trial {mid:.5f} eV, levels below {n}")
    if n >= LEVEL:
        n_high, b_high = n, mid
    else:
        n_low, b_low = n, mid
    if n_low == LEVEL - 1 and n_high == LEVEL:
        break
assert np.sum((full > b_low) & (full < b_high)) == 1
print(f"isolated after {number} counts: {b_low:.5f} to {b_high:.5f} eV")
print(f"tolerance: {TOL:.0e} eV; counts in all: {len(history)}")
print(f"pivots computed in all: {len(history) * size}")
print(f"E2 by bisection: {e2:.11f} eV = {e2 * sc.e * 1e7:.5e} erg")
print(f"E2 by full diagonalisation: {full[LEVEL - 1]:.11f} eV")
print(f"absolute difference: {abs(e2 - full[LEVEL - 1]):.1e} eV")
print(f"rounding bound 5u max|b|: {bound:.1e} eV")
print(f"plain minors overflow at row: {overflow_row}")
print(f"E1, E3 for comparison: {e1:.6f}, {full[2]:.6f} eV")
print(f"spacing E2-E1: {spacing * 1e3:.2f} meV")
print(f"E2 from differential equation: {continuum:.8f} eV")
for s in grid_err:
    print(f"grid error of E2 at step {s} nm: {grid_err[s] * 1e6:.2f} ueV")
print(f"error ratio 0.1 to 0.05 nm: {order_ratio:.3f}")
print(f"E2 extrapolated from two grids: {richardson:.8f} eV")
print(f"E1, E2 nonparabolic: {nonpar[0]:.4f}, {nonpar[1]:.4f} eV")
print(f"nonparabolic shift of E2: {(nonpar[1] - e2) * 1e3:.1f} meV")
print(f"nonparabolic spacing: {(nonpar[1] - nonpar[0]) * 1e3:.1f} meV")
print(f"sheet density: {SHEET * 1e14:.1e} cm^-2; permittivity: {KAPPA}")
print(f"spacing change from electron field: {(spacing_h-spacing)*1e3:.2f} meV")
print(f"E2 shift, well wider by 0.3 nm: {wide_shift * 1e3:.2f} meV")
print(f"E2 shift, in-plane energy kT: {plane_shift * 1e3:.2f} meV")
print(f"kT at 300 K: {KT*1e3:.2f} meV; Fermi level - E1, parabolic mass: {fermi*1e3:.1f} meV")
print(f"subband 2 filling, parabolic spacing: {second_share(spacing):.2%}")
print(f"same, nonparabolic spacing but parabolic in-plane mass: {second_share(nonpar[1]-nonpar[0]):.2%}")
print(f"E2 rise due to hard walls: {wall_shift * 1e9:.2f} neV")
print(f"leakage width of E2 on this grid: {width * 1e9:.2f} neV")
print(f"leakage lifetime on this grid: {sc.hbar / sc.e / width * 1e9:.0f} ns")
print(f"potential drop across stack: {drop:.3f} eV")
print("done: every assertion held")
```

It prints:

```
well, barrier, grid step: 10.0, 12.0, 0.1 nm
masses well, barrier: 0.041, 0.075 m_e
band offset: 0.5 eV; gaps: 0.74, 1.5 eV
field: 0.05 MV/cm = 5.0 meV/nm
hbar^2/(2 m_e): 0.038100 eV nm^2; matrix size: 339
t in well, barrier: 92.926, 50.800 eV
first bracket: -0.0245 to 371.7301 eV
  step 1: trial 185.85279 eV, levels below 244
  step 2: trial 92.91414 eV, levels below 146
  step 3: trial 46.44482 eV, levels below 98
  step 4: trial 23.21016 eV, levels below 68
  step 5: trial 11.59283 eV, levels below 47
  step 6: trial 5.78417 eV, levels below 32
  step 7: trial 2.87983 eV, levels below 22
  step 8: trial 1.42767 eV, levels below 14
  step 9: trial 0.70158 eV, levels below 7
  step 10: trial 0.33854 eV, levels below 2
  step 11: trial 0.15702 eV, levels below 1
isolated after 11 counts: 0.15702 to 0.33854 eV
tolerance: 1e-12 eV; counts in all: 49
pivots computed in all: 16611
E2 by bisection: 0.19862627463 eV = 3.18234e-13 erg
E2 by full diagonalisation: 0.19862627463 eV
absolute difference: 1.2e-13 eV
rounding bound 5u max|b|: 5.2e-14 eV
plain minors overflow at row: 171
E1, E3 for comparison: 0.048234, 0.432784 eV
spacing E2-E1: 150.39 meV
E2 from differential equation: 0.19858947 eV
grid error of E2 at step 0.2 nm: 146.72 ueV
grid error of E2 at step 0.1 nm: 36.81 ueV
grid error of E2 at step 0.05 nm: 9.21 ueV
error ratio 0.1 to 0.05 nm: 3.997
E2 extrapolated from two grids: 0.19858948 eV
E1, E2 nonparabolic: 0.0504, 0.1810 eV
nonparabolic shift of E2: -17.6 meV
nonparabolic spacing: 130.6 meV
sheet density: 1.0e+12 cm^-2; permittivity: 13.9
spacing change from electron field: -5.96 meV
E2 shift, well wider by 0.3 nm: -8.46 meV
E2 shift, in-plane energy kT: -1.24 meV
kT at 300 K: 25.85 meV; Fermi level - E1, parabolic mass: 55.5 meV
subband 2 filling, parabolic spacing: 1.11%
same, nonparabolic spacing but parabolic in-plane mass: 2.37%
E2 rise due to hard walls: 3.64 neV
leakage width of E2 on this grid: 7.45 neV
leakage lifetime on this grid: 88 ns
potential drop across stack: 0.170 eV
done: every assertion held
```
